# Open-cell voltage and non-zero crossing in an Ag/GeSe/Pt cell

**Student:** A resistive memory cell is a resistor with a history. If $I=GV$ with a finite conductance $G$, then $I=0$ at $V=0$, whatever the history. Why should Ag/GeSe/Pt differ?

**Lecturer:** Because ions respond to differences of chemical potential as well as to voltage. I will derive the current from these premises for a model cell.

1. **Geometry and signs.** The GeSe film has cross-section $A$ and fills $0<x<L$. The Ag electrode is at $x=0$, the Pt electrode at $x=L$. $V$ is the potential of the Ag terminal minus that of the Pt terminal. $I$ is positive when it flows through the film from Ag to Pt. The temperature $T$ is uniform.
2. **Carriers.** The film contains metal ions of charge $+ze$, with $z=1$ for silver, mobile counter-ions of charge $-ze$, and electrons. The two ion concentrations are equal at each point. The electron charge is balanced by a fixed background. The ions are ideal solutes with constant mobilities in a uniform host.
3. **Conservation.** No redox reaction occurs inside the film, and the electron density at each point is constant in time.
4. **Interfaces.** Metal and metal ions exchange in equilibrium at both electrodes, even while current flows. The electrochemical potential of electrons is continuous at both contacts, and the metals have no resistance.
5. **Silver on both sides.** The Ag electrode is flat. The Pt electrode carries silver nuclei, modelled as equal spheres of radius $r$.
6. **Slow state.** The ion activities at the two interfaces, $a_1$ at Ag and $a_2$ at Pt, and the radius $r$ are the same for all readings compared.

## Electrons and ions as two branches

**Student:** Electrons and ions share one film. What entitles you to give each its own resistor?

**Lecturer:** Premise 3. Electrons are neither created nor stored in the film, so their current is the same at each $x$. The ionic charge density is zero by premise 2 and stays zero, so the total ionic current is also the same at each $x$.

Let $\tilde\mu_e$ be the electrochemical potential of electrons, and define $\psi=-\tilde\mu_e/e$. The linear transport law for electrons is

$$j_e=-\sigma_e\frac{d\psi}{dx}.$$

Divide by $\sigma_e$ and integrate from $0$ to $L$. With $R_{el}=\int_0^L dx/(A\sigma_e)$,

$$I_{el}R_{el}=\psi(0)-\psi(L)=V. \tag{1}$$

**Student:** The last equality bothers me. Ag and Pt are different metals. Should their work functions not enter $V$?

**Lecturer:** Put identical leads on both terminals. The chemical potential of electrons is then the same in the two leads, so the difference in $\psi$ between them equals their electrostatic potential difference. That is $V$. Since $\psi$ is continuous at each metal contact, the work functions drop out.

**Student:** Then do the ions.

**Lecturer:** For ion species $k$ with charge $z_ke$, the electrochemical potential is $\tilde\mu_k=\mu_k^\circ+kT\ln a_k+z_ke\phi$, where $k$ in $kT$ is Boltzmann's constant and $\phi$ is the electrostatic potential in the film. The linear transport law is

$$j_k=-\frac{\sigma_k}{z_ke}\frac{d\tilde\mu_k}{dx}.$$

Both activities equal the same function $a(x)$, because the solutes are ideal and their concentrations are equal. Adding the species with $z_+=z$ and $z_-=-z$ gives

$$j_{ion}=-\sigma_{ion}\frac{d\phi}{dx}-\frac{kT}{ze}(\sigma_+-\sigma_-)\frac{d\ln a}{dx},\qquad \sigma_{ion}=\sigma_++\sigma_-.$$

Define the ionic shares $\tau_\pm=\sigma_\pm/\sigma_{ion}$, so $\tau_++\tau_-=1$. Both conductivities are proportional to the same concentration and the mobilities are constant, so $\tau_\pm$ do not depend on $x$. Divide by $\sigma_{ion}$ and integrate, with $R_{ion}=\int_0^L dx/(A\sigma_{ion})$:

$$I_{ion}R_{ion}=\phi(0)-\phi(L)+(\tau_+-\tau_-)\frac{kT}{ze}\ln\frac{a_1}{a_2}. \tag{2}$$

The shape of $a(x)$ affects $R_{ion}$, but the last term needs the end values alone.

## From the film to the terminals

**Student:** That contains $\phi$ inside the film. My voltmeter reads $\psi$ in the metals.

**Lecturer:** The electrode reaction connects them. It is $\mathrm{M}\rightleftharpoons \mathrm{M}^{z+}+z\,\mathrm{e}^-$, and its equilibrium condition is $\mu_M=\tilde\mu_++z\tilde\mu_e$. Insert the definitions and solve for $\psi$:

$$\psi=\phi+\frac{\mu_+^\circ+kT\ln a-\mu_M}{ze}.$$

Write this at $x=0$ and at $x=L$, then subtract. The standard term cancels because the host is uniform:

$$V=\phi(0)-\phi(L)+\frac{kT}{ze}\ln\frac{a_1}{a_2}+\frac{\mu_M(L)-\mu_M(0)}{ze}. \tag{3}$$

**Student:** Silver sits on both sides. Is the last term not zero?

**Lecturer:** It would be for two flat pieces. A nucleus must also pay for its surface. Let $\gamma$ be an isotropic surface energy per area, independent of $r$, and let $\Omega$ be a fixed volume per atom. Neglect any energy of the contact between sphere and Pt as part of the model. The surface energy is $G_s=4\pi r^2\gamma$, and the number of atoms is $N=4\pi r^3/(3\Omega)$. Hence

$$\mu_M(L)-\mu_M(0)=\frac{dG_s/dr}{dN/dr}=\frac{8\pi r\gamma}{4\pi r^2/\Omega}=\frac{2\gamma\Omega}{r}. \tag{4}$$

This is the Gibbs–Thomson shift. It is positive, so atoms in a nucleus have the higher chemical potential.

Now take $\phi(0)-\phi(L)$ from (3), insert it in (2), and use (4):

$$I_{ion}=\frac{V-V_{emf}}{R_{ion}},\qquad V_{emf}=V_N+V_d+V_{GT}, \tag{5}$$

with

$$V_N=\frac{kT}{ze}\ln\frac{a_1}{a_2},\qquad V_d=-(\tau_+-\tau_-)V_N,\qquad V_{GT}=\frac{2\gamma\Omega}{zer}.$$

These are the Nernst term, the diffusion potential and the Gibbs–Thomson term.

**Student:** I could have written down the Nernst term at once. Why carry the diffusion potential?

**Lecturer:** Add the first two terms, using $\tau_+=1-\tau_-$:

$$V_N+V_d=2\tau_-V_N. \tag{6}$$

Suppose the counter-ions cannot move, so $\tau_-=0$. What does (6) say?

**Student:** The activity gradient gives no voltage. But $a_1$ and $a_2$ still differ!

**Lecturer:** They do. Now test it by thermodynamics with flat silver on both sides. Pass metal ions through the film while the counter-ions stay fixed. As many metal ions enter the film as leave it, so its composition is unchanged. The net effect is to move silver between two pieces with the same chemical potential. The free energy does not change, so no reversible electrical work is available. The Nernst term by itself would have promised some.

**Student:** And the signs in the other direction?

**Lecturer:** Take $a_1>a_2$ and $\tau_->0$. Then (6) is positive. The Gibbs–Thomson term is positive too, because the nuclei are on the Pt side. Moving the small particles to the Ag side and the flat silver to the Pt side would reverse its sign.

## The open-cell voltage

**Student:** So an open cell reads $V_{emf}$?

**Lecturer:** Electrons still flow inside it. Add (1) and (5):

$$I=\frac{V-V_{emf}}{R_{ion}}+\frac{V}{R_{el}}. \tag{7}$$

An open cell has $I=0$, so

$$V_0\left(\frac1{R_{ion}}+\frac1{R_{el}}\right)=\frac{V_{emf}}{R_{ion}}.$$

Multiply by $R_{ion}R_{el}$ and divide by $R_{ion}+R_{el}$:

$$V_0=t_{ion}V_{emf},\qquad t_{ion}=\frac{R_{el}}{R_{el}+R_{ion}}. \tag{8}$$

Here $t_{ion}$ is the ionic fraction of the total conductance. It differs from $\tau_+$, which divides the ionic part between the two ion species.

**Student:** If $I=0$, how can there be flow?

**Lecturer:** The two branch currents cancel. At $V_0$ the electronic branch carries $V_0/R_{el}$ and the ionic branch carries $-V_0/R_{el}$. For finite resistances and $V_{emf}\ne0$, the open cell discharges internally.

## Does the loop pass through the origin?

**Student:** In the ON state $R_{el}$ is small, so $t_{ion}$ is small and $V_0$ goes to zero. May I say that the ON branch is pinched at the origin?

**Lecturer:** First decide what pinched means. I use the condition you began with: $I=0$ at $V=0$. Set $V=0$ in (7).

**Student:** I get

$$I(0)=-\frac{V_{emf}}{R_{ion}}. \tag{9}$$

There is no $R_{el}$ in it!

**Lecturer:** So lowering $R_{el}$ alone leaves the current at zero voltage unchanged. For finite $R_{ion}$, the branch passes through the origin if and only if $V_{emf}=0$.

**Student:** Yet its voltage intercept does go to zero. How can both be true?

**Lecturer:** The branch becomes steeper. Use (8) to rewrite (7) as

$$I=\left(\frac1{R_{ion}}+\frac1{R_{el}}\right)(V-t_{ion}V_{emf}). \tag{10}$$

Compare the current at zero voltage with the current at a fixed sweep voltage $V_1\neq0$:

$$\frac{I(0)}{I(V_1)}=-\frac{t_{ion}V_{emf}}{V_1-t_{ion}V_{emf}}. \tag{11}$$

This ratio tends to zero as $t_{ion}\to0$. On a current axis scaled to $I(V_1)$, the branch therefore approaches the origin. On an axis in amperes, the outcome depends on the route to $t_{ion}\to0$:

- If $R_{el}\to0$ at fixed $R_{ion}$, then $V_0\to0$, but $I(0)$ keeps its value.
- If $R_{ion}\to\infty$ at fixed $R_{el}$, then both $V_0$ and $I(0)$ tend to zero.

**Student:** Then where do the OFF and ON branches meet?

**Lecturer:** Let switching change $R_{el}$ from $R_{off}$ to a smaller $R_{on}$, with $V_{emf}$ and $R_{ion}$ unchanged. Subtract the two versions of (7):

$$I_{on}-I_{off}=V\left(\frac1{R_{on}}-\frac1{R_{off}}\right). \tag{12}$$

The bracket is positive, so the branches meet at $V=0$ and nowhere else. By (9), the meeting point is $(0,\,-V_{emf}/R_{ion})$. That is the non-zero crossing.

**Student:** Could a clever choice of $G$ in $I=GV$ reproduce it?

**Lecturer:** A finite $G$ gives zero current at $V=0$, which contradicts (9) when $V_{emf}\neq0$. There is an energy argument as well. Take $V_{emf}>0$ and $0<V<V_0$. Equation (10) gives $I<0$, so $IV<0$ and the cell delivers power. A resistor with $G\ge0$ has $IV=GV^2\ge0$. The cell needs a source in its ionic branch.

## A numerical illustration

**Student:** Put numbers on Ag/GeSe/Pt.

**Lecturer:** Take a model cell at 300 K with $z=1$. All other cell parameters are assumed:

- ion activities $a_1=$ 0.1 and $a_2=$ 0.001, and counter-ion share $\tau_-=$ 0.3;
- surface energy $\gamma=$ 1 J/m², volume per atom $\Omega=$ 0.017 nm³, and nucleus radius $r=$ 2 nm;
- $R_{ion}=$ 10⁸ ohm, $R_{off}=$ 10⁹ ohm and $R_{on}=$ 10⁴ ohm.

The Nernst term is 119 mV and the diffusion potential is −47.6 mV. Their sum is 71.4 mV, as (6) requires. The Gibbs–Thomson term adds 106 mV, so

$V_{emf}=$ 178 mV.

For a sweep voltage $V_1=$ 0.5 V, equations (7) to (9) give:

| State | $t_{ion}$ | $V_0$ (mV) | $I(0)$ (nA) | $I(V_1)$ (nA) |
|---|---|---|---|---|
| OFF | 0.909 | 161 | −1.78 | 3.72 |
| ON | 1.00 × 10⁻⁴ | 0.0178 | −1.78 | 5.00 × 10⁴ |

**Student:** The two open-cell voltages differ, but the zero-voltage current is the same. Its magnitude relative to $I(V_1)$ is 0.477 in OFF and 3.55 × 10⁻⁵ in ON.

**Lecturer:** So the ON branch looks more nearly pinched on its own current scale, while both branches of this model cell cross at $V=0$ and $I=$ −1.78 nA.